# Apparent vacancy formation energy with divacancies in an fcc metal: test program

```python
"""
Equilibrium mono- and divacancies in an fcc metal.
Result under test: E_app = -d ln(c)/d(beta) = E1 + f*(E1-B), and
dE_app/dT = f*(1-f)*(E1-B)**2/(k*T**2) in the independent-species model.
E1: monovacancy formation energy; B: pair binding (positive = attractive);
s1, sp: monovacancy entropy and excess pair entropy in units of k;
c: vacant-site fraction c1+2*c2; f=2*c2/c; beta=1/(k*T).
An enumerated lattice tests the model and its limits for weak binding.
Energies are in eV, temperatures in K.
"""
from itertools import combinations, product
from collections import Counter
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq

k = Boltzmann / elementary_charge
E1, B, s1, sp = 1.2, 0.15, 1.5, 0.0
temperatures = (400.0, 700.0, 1000.0, 1300.0)


def concentrations(T, e=E1, b=B, s=s1, p=sp):
    x = np.exp(s - e / (k * T))
    return x, 6 * x**2 * np.exp(b / (k * T) + p)


def total(T, *parameters):
    c1, c2 = concentrations(T, *parameters)
    return c1 + 2 * c2


def energy_from_definition(function, T, relative_step=1e-4):
    beta = 1 / (k * T)
    h = relative_step * beta
    upper = np.log(function(1 / (k * (beta + h))))
    lower = np.log(function(1 / (k * (beta - h))))
    return -(upper - lower) / (2 * h)


def pair_fraction(T, *parameters):
    c1, c2 = concentrations(T, *parameters)
    return 2 * c2 / (c1 + 2 * c2)


def apparent_energy(T, e=E1, b=B, s=s1, p=sp):
    return e + pair_fraction(T, e, b, s, p) * (e - b)


def energy_slope(T, e=E1, b=B, s=s1, p=sp):
    f = pair_fraction(T, e, b, s, p)
    return f * (1 - f) * (e - b)**2 / (k * T**2)


# Definition versus derived formulas, with weak, strong and equal binding.
for parameters in ((1.2, 0.15, 1.5, 0.0), (1.2, 0.9, 1.5, 1.0),
                   (1.2, 1.3, 1.5, 0.0), (1.2, 1.2, 1.5, 0.0)):
    for T in (700.0, 1000.0):
        def concentration(t):
            return total(t, *parameters)
        numeric = energy_from_definition(concentration, T)
        assert abs(numeric - apparent_energy(T, *parameters)) < 1e-7
        numeric_slope = (energy_from_definition(concentration, T + 1)
                         - energy_from_definition(concentration, T - 1)) / 2
        assert np.isclose(numeric_slope, energy_slope(T, *parameters),
                          rtol=2e-3, atol=1e-10)

# Periodic fcc lattice, coordinates in half lattice parameters.
sites = [p for p in product(range(4), repeat=3) if sum(p) % 2 == 0]
N = len(sites)


def are_neighbours(a, b):
    distances = [min((i - j) % 4, (j - i) % 4) for i, j in zip(a, b)]
    return sum(d * d for d in distances) == 2


adjacent = [[int(are_neighbours(a, b)) for b in sites] for a in sites]
counts = Counter()
for n in range(5):
    for vacant in combinations(range(N), n):
        bonds = sum(adjacent[i][j] for i, j in combinations(vacant, 2))
        counts[n, bonds] += 1
assert N == 32 and counts[2, 1] == 6 * N
numbers = np.array([key[0] for key in counts])
bonds = np.array([key[1] for key in counts])
multiplicities = np.array(list(counts.values()), dtype=float)


def lattice_concentration(T, b):
    """Atoms conserved and sites free: the grand sum per crystal is one."""
    x = np.exp(s1 - E1 / (k * T))
    weights = multiplicities * x**numbers * np.exp(bonds * b / (k * T))

    def condition(z):
        return np.sum(weights * z**(N - numbers)) - 1

    z = brentq(condition, 0.9, 1.0, xtol=1e-15, rtol=1e-14)
    probabilities = weights * z**(N - numbers)
    return np.sum(numbers * probabilities) / np.sum(probabilities) / N


def lattice_energy(T, b):
    return energy_from_definition(lambda t: lattice_concentration(t, b), T, 1e-3)


lattice_results = {}
for b in (B, 0.0, -0.1):
    values = []
    for T in (1000.0, 1300.0):
        x = concentrations(T)[0]
        w = np.exp(b / (k * T))
        expected_c = x + 12 * (w - 1) * x**2
        assert np.isclose(lattice_concentration(T, b), expected_c,
                          rtol=1e-4, atol=0)
        expected_e = E1 + 12 * x * (w * (E1 - b) - E1)
        value = lattice_energy(T, b)
        assert abs(value - expected_e) < 2e-4  # third-order clusters
        values.append(value)
    lattice_results[b] = values
    T = 1000.0
    x, w = concentrations(T)[0], np.exp(b / (k * T))
    expected_slope = 12 * x * (w * (E1 - b)**2 - E1**2) / (k * T**2)
    numeric_slope = (lattice_energy(T + 2, b) - lattice_energy(T - 2, b)) / 4
    assert np.isclose(numeric_slope, expected_slope, rtol=0.01, atol=1e-9)
assert lattice_results[B][1] > lattice_results[B][0] > E1
assert max(abs(v - E1) for v in lattice_results[0.0]) < 1e-7
assert lattice_results[-0.1][1] < lattice_results[-0.1][0] < E1

# A two-temperature Arrhenius energy is a mean over inverse temperature.
T_low, T_high = 1000.0, 1300.0
beta_low, beta_high = 1 / (k * T_low), 1 / (k * T_high)
secant = np.log(total(T_high) / total(T_low)) / (beta_low - beta_high)
mean_energy = quad(lambda beta: apparent_energy(1 / (k * beta)),
                   beta_high, beta_low)[0] / (beta_low - beta_high)
assert abs(secant - mean_energy) < 1e-9

# Competing curvature from a constant formation heat capacity.
T_ref, heat_capacity = 700.0, 1.0


def changing_parameters(T):
    energy = E1 + heat_capacity * k * (T - T_ref)
    entropy = s1 + heat_capacity * np.log(T / T_ref)
    return energy, B, entropy, sp


changing_numeric = energy_from_definition(
    lambda T: total(T, *changing_parameters(T)), T_high)
changing_formula = apparent_energy(T_high, *changing_parameters(T_high))
assert abs(changing_numeric - changing_formula) < 1e-6
heat_shift = heat_capacity * k * (T_high - T_ref)
pair_shift = apparent_energy(T_high) - apparent_energy(T_ref)
assert heat_shift > pair_shift

# Sizes of neglected terms at the highest temperature.
x, c2 = concentrations(T_high)
w = np.exp(B / (k * T_high))
chance_pairs = 12 * x
trimers = 3 * x**2 * (counts[3, 3] * w**3 + counts[3, 2] * w**2) / N
entropy_shift = apparent_energy(T_high, E1, B, s1, 1.0) - E1

# One vacancy at most beside each octahedral oxygen, six possible sites.
oxygen = 10e-6
occupied = 2 * c2 / oxygen
oxygen_binding = k * T_high * np.log(occupied / (1 - occupied) / (6 * x))
state_weights = np.array([1.0] + [np.exp(s1 - (E1 - oxygen_binding)
                                         / (k * T_high))] * 6)
trapped = oxygen * state_weights[1:].sum() / state_weights.sum()
assert np.isclose(trapped, 2 * c2, rtol=1e-10, atol=0)

# Rough copper-line and vacancy-migration parameters.
lattice_nm, line_nm3 = 0.36, 100.0 * 100.0 * 1000.0
line_vacancies = total(400.0) * line_nm3 * 4 / lattice_nm**3
migration, attempt, distance_nm = 0.7, 1e13, 1000.0
diffusivity = lattice_nm**2 * attempt * np.exp(-migration / (k * 400.0))
equilibration = distance_nm**2 / diffusivity

print(f"Formation energy E1 = {E1:.2f} eV")
print(f"Pair binding B = {B:.2f} eV")
print(f"Entropies s1, sp = {s1:.1f}, {sp:.1f} k")
print(f"Pair orientations per site = {counts[2, 1] / N:.0f}")
for T in temperatures:
    c1, pairs = concentrations(T)
    print(f"T = {T:.0f} K: c1 = {c1:.4e}, c2 = {pairs:.4e} per site")
    print(f"  pair fraction f = {pair_fraction(T):.4e}")
    print(f"  E_app = {apparent_energy(T):.6f} eV")
    print(f"  slope = {energy_slope(T):.4e} eV/K")
print(f"Arrhenius energy, 1000-1300 K = {secant:.6f} eV")
for T in (700.0, 1000.0):
    value = apparent_energy(T, E1, 1.3, s1, sp)
    print(f"Formal B = 1.30 eV, T = {T:.0f} K: E_app = {value:.6f} eV")
for b, values in lattice_results.items():
    print(f"Lattice B = {b:.2f} eV: E_app(1000 K) = {values[0]:.6f} eV")
    print(f"  E_app(1300 K) = {values[1]:.6f} eV")
print("Pair and neglected effects at 1300 K:")
print(f"Pair term 2*c2/c1 = {2 * c2 / x:.4e}")
print(f"Chance-pair correction / c1 = {chance_pairs:.4e}")
print(f"Trivacancy term / c1 = {trimers:.4e}")
print(f"Pair shift E_app-E1, sp=0 = {apparent_energy(T_high)-E1:.6f} eV")
print(f"Pair shift E_app-E1, sp=1 = {entropy_shift:.6f} eV")
print(f"Assumed formation heat capacity = {heat_capacity:.1f} k")
print(f"Its energy rise, 700-1300 K = {heat_shift:.6f} eV")
print(f"Pair energy rise, 700-1300 K = {pair_shift:.6f} eV")
print(f"Assumed dissolved oxygen = {oxygen * 1e6:.0f} atomic ppm")
print(f"Oxygen binding to trap as many vacancies as pairs = {oxygen_binding:.3f} eV")
print("Copper line = 100 x 100 x 1000 nm; lattice parameter = "
      f"{lattice_nm:.2f} nm")
print(f"Mean vacancies in line at 400 K = {line_vacancies:.3e}")
print(f"Migration energy = {migration:.1f} eV; attempts = {attempt:.0e} /s")
print(f"Vacancy diffusivity at 400 K = {diffusivity:.3e} nm2/s")
print(f"Time over {distance_nm:.0f} nm at 400 K = {equilibration:.3e} s")
print("all assertions hold")
```

It prints:

```
Formation energy E1 = 1.20 eV
Pair binding B = 0.15 eV
Entropies s1, sp = 1.5, 0.0 k
Pair orientations per site = 6
T = 400 K: c1 = 3.4049e-15, c2 = 5.3986e-27 per site
  pair fraction f = 3.1711e-12
  E_app = 1.200000 eV
  slope = 2.5357e-13 eV/K
T = 700 K: c1 = 1.0276e-08, c2 = 7.6164e-15 per site
  pair fraction f = 1.4824e-06
  E_app = 1.200002 eV
  slope = 3.8705e-08 eV/K
T = 1000 K: c1 = 4.0152e-06, c2 = 5.5149e-10 per site
  pair fraction f = 2.7462e-04
  E_app = 1.200288 eV
  slope = 3.5126e-06 eV/K
T = 1300 K: c1 = 9.9848e-05, c2 = 2.2821e-07 per site
  pair fraction f = 4.5504e-03
  E_app = 1.204778 eV
  slope = 3.4292e-05 eV/K
Arrhenius energy, 1000-1300 K = 1.201601 eV
Formal B = 1.30 eV, T = 700 K: E_app = 1.100353 eV
Formal B = 1.30 eV, T = 1000 K: E_app = 1.100579 eV
Lattice B = 0.15 eV: E_app(1000 K) = 1.200231 eV
  E_app(1300 K) = 1.203391 eV
Lattice B = 0.00 eV: E_app(1000 K) = 1.200000 eV
  E_app(1300 K) = 1.200000 eV
Lattice B = -0.10 eV: E_app(1000 K) = 1.199962 eV
  E_app(1300 K) = 1.199201 eV
Pair and neglected effects at 1300 K:
Pair term 2*c2/c1 = 4.5712e-03
Chance-pair correction / c1 = 1.1982e-03
Trivacancy term / c1 = 3.1571e-05
Pair shift E_app-E1, sp=0 = 0.004778 eV
Pair shift E_app-E1, sp=1 = 0.012887 eV
Assumed formation heat capacity = 1.0 k
Its energy rise, 700-1300 K = 0.051704 eV
Pair energy rise, 700-1300 K = 0.004776 eV
Assumed dissolved oxygen = 10 atomic ppm
Oxygen binding to trap as many vacancies as pairs = 0.491 eV
Copper line = 100 x 100 x 1000 nm; lattice parameter = 0.36 nm
Mean vacancies in line at 400 K = 2.919e-06
Migration energy = 0.7 eV; attempts = 1e+13 /s
Vacancy diffusivity at 400 K = 1.963e+03 nm2/s
Time over 1000 nm at 400 K = 5.093e+02 s
all assertions hold
```
